# When is a Wiedemann-Franz filament hottest in its interior?, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the balance laws to the temperature maximum

A metallic filament of length $l$ connects two electrodes. Its cold end, at $x=0$, is held at temperature $T_1$ and potential zero. Its hot end, at $x=l$, is held at $T_2\ge T_1>0$ and potential $V$, which may have either sign. Current heats the filament, while the ends can take heat out or feed it in. At low voltage the hot electrode may be the hottest place of all; at high voltage the filament itself may be. The problem is to find what separates these two cases, and then to see how well the answer survives in a memory cell.

The assumptions for the first half are these.

- The state is steady, and the flow is one-dimensional: temperature and potential are taken as uniform over each cross section. The area $A(x)$ may vary, but slowly enough for this to hold.
- No heat leaves through the side wall.
- Electrons and lattice share one local temperature $T(x)$.
- Thermoelectric effects and heat conduction by the lattice are neglected.
- The conductivity $\sigma(x,T)$ is positive and continuous, and otherwise arbitrary.
- $T_1$, $T_2$ and $V$ refer to the ends of the filament itself, so that contact resistances lie outside the model.

### (a) The equations

*Find the relation between the thermal conductivity $\kappa$ and $\sigma$ for a degenerate electron gas with elastic scattering. Then write the balances of charge and energy, with their signs.*

**Solution.** Elastic scattering leaves the energy $\varepsilon$ of an electron unchanged, so electrons of each total energy diffuse independently. Their particle flux per unit energy is proportional to the gradient of their occupation $f$:

$$J_\varepsilon=-\frac{\sigma(\varepsilon)}{e^2}\,\frac{\partial f}{\partial x},\qquad f=\frac{1}{1+e^{z}},\qquad z=\frac{\varepsilon-\mu}{kT}.$$

Here $e>0$ is the elementary charge, $k$ is Boltzmann's constant, and $\mu$ is the electrochemical potential, which includes the electrostatic energy. The prefactor $\sigma(\varepsilon)$ is named for its role in the electric current, as will be seen at once. At fixed $\varepsilon$ the chain rule gives

$$\frac{\partial f}{\partial x}=\left(-\frac{\partial f}{\partial\varepsilon}\right)\left[\mu'+\frac{\varepsilon-\mu}{T}\,T'\right],$$

where a prime means $d/dx$. Let $\sigma(\varepsilon)$ be constant, equal to $\sigma$, over the few $kT$ around $\mu$ where $-\partial f/\partial\varepsilon$ is appreciable. The electric current density is $-e$ times the integrated particle flux. The term in $T'$ is odd in $\varepsilon-\mu$ and integrates to zero, while $\int(-\partial f/\partial\varepsilon)\,d\varepsilon=1$. Therefore

$$j=-e\int J_\varepsilon\,d\varepsilon=\frac{\sigma}{e}\,\mu'=-\sigma\varphi',\qquad \varphi\equiv-\frac{\mu}{e}.$$

This is Ohm's law, and $\varphi$ is the potential that a voltmeter compares.

Heat is carried by each electron in the amount $\varepsilon-\mu$. In the heat flux the term in $\mu'$ is now the odd one and vanishes, which leaves

$$\int(\varepsilon-\mu)J_\varepsilon\,d\varepsilon=-\frac{\sigma T'}{e^2T}\int(\varepsilon-\mu)^2\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon=-\frac{k^2}{e^2}\,\sigma T\,T'\int_{-\infty}^{\infty}\frac{z^2e^{z}}{(1+e^{z})^2}\,dz.$$

The integrand is even. For $z>0$ we expand $e^{-z}/(1+e^{-z})^2=\sum_{n\ge1}(-1)^{n+1}n\,e^{-nz}$ and use $\int_0^\infty z^2e^{-nz}dz=2/n^3$. The integral becomes

$$2\sum_{n\ge1}(-1)^{n+1}\frac{2}{n^2}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

Since the heat flux is $-\kappa T'$, this is the Wiedemann-Franz law:

$$\kappa=L\sigma T,\qquad L=\frac{\pi^2}{3}\left(\frac{k}{e}\right)^2=2.443\times10^{-8}\ \mathrm{V^2/K^2}.$$

The constant $L$ is the Lorenz number. What follows needs only that $L$ is constant, not that it has this particular value.

In the steady state no charge accumulates, so $jA$ is independent of $x$. We define

$$i=\sigma A\,\varphi'=\text{constant}.\tag{1}$$

The conventional current towards $+x$ is $jA=-i$. Because $\sigma A>0$, the slope $\varphi'$ keeps one sign along the filament, and $i$ has the sign of $V$.

The heat flowing towards $+x$ is $-\kappa AT'$. Between $x$ and $x+dx$ it must grow by the Joule heat released there, which is $(j^2/\sigma)A\,dx=\sigma A\varphi'^2dx$. Hence

$$(\kappa AT')'=-\sigma A\,\varphi'^2=-i\,\varphi'.\tag{2}$$

### (b) Temperature as a function of potential

*Take $V\ne0$. Eliminate the position $x$ and find $T$ as a function of $\varphi$.*

**Solution.** For $V\neq0$ the potential is strictly monotonic in $x$ and can serve as the coordinate, with $d/dx=\varphi'\,d/d\varphi$. We use $\kappa=L\sigma T$ and $TT'=(T^2/2)'$, and then equation (1):

$$\kappa AT'=L\sigma A\,TT'=L\,\sigma A\,\varphi'\,\frac{d}{d\varphi}\frac{T^2}{2}=\frac{Li}{2}\,\frac{d(T^2)}{d\varphi}.\tag{3}$$

Differentiating this with respect to $x$ brings out another factor $\varphi'$, and equation (2) becomes

$$\frac{Li}{2}\,\varphi'\,\frac{d^2(T^2)}{d\varphi^2}=-i\,\varphi'.$$

Neither $i$ nor $\varphi'$ is zero, so both may be cancelled:

$$\frac{d^2(T^2)}{d\varphi^2}=-\frac{2}{L}.\tag{4}$$

The conductivity and the cross section have disappeared. The reason is that the same product $\sigma A$ governs how strongly a section is heated and how well it conducts the heat away.

Two integrations give $T^2=a+b\varphi-\varphi^2/L$. The cold end, $\varphi=0$, requires $a=T_1^2$. The hot end, $\varphi=V$, requires $T_2^2=T_1^2+bV-V^2/L$, so that $b=(T_2^2-T_1^2)/V+V/L$. With the fraction of the voltage $u=\varphi/V$, which runs from 0 to 1 for either sign of $V$,

$$T^2=T_1^2+(T_2^2-T_1^2)\,u+\frac{V^2}{L}\,u(1-u).\tag{5}$$

The first two terms describe conduction between unequal electrodes. The third is the effect of Joule heating. Reversing the voltage changes nothing, because only $V^2$ appears.

Equation (5) does not yet say where a given temperature lies in space. That follows from (1), which gives $dx=\sigma A\,d\varphi/i$, and it does depend on the conductivity and the shape. In a uniform filament with $\sigma$ independent of temperature, $\varphi$ is linear in $x$ and $u=x/l$.

### (c) The condition for an interior maximum

*For which voltages does the temperature have a maximum strictly between the two ends?*

**Solution.** We first check that maxima may be sought in $u$. The chain rule gives

$$T'=\frac{1}{2T}\,\frac{d(T^2)}{du}\,\frac{\varphi'}{V}.$$

Both $1/(2T)$ and $\varphi'/V$ are positive. The temperature therefore rises with $x$ where $T^2$ rises with $u$, and it falls where $T^2$ falls.

From (5),

$$\frac{d(T^2)}{du}=T_2^2-T_1^2+\frac{V^2}{L}(1-2u).\tag{6}$$

This slope decreases strictly with $u$, since its derivative is $-2V^2/L<0$. It can thus vanish at most once. At an interior maximum it must vanish, and because it is strictly decreasing it must then be positive at $u=0$ and negative at $u=1$. Conversely, if it has these signs at the ends, it passes through zero once in between, from positive to negative, and there is a maximum.

At the cold end the slope is $T_2^2-T_1^2+V^2/L$, which is positive for every $V\ne0$. At the hot end it is $T_2^2-T_1^2-V^2/L$. The whole condition is that this second slope be negative:

$$V^2>V_c^2,\qquad V_c^2=L\,(T_2^2-T_1^2).\tag{7}$$

An interior maximum exists if and only if (7) holds. Being the single peak of a concave function, it is also the hottest point of the filament. At $V^2=V_c^2$ the temperature rises all the way to the hot end and arrives there with zero slope, so the maximum lies on the boundary. Below the threshold it arrives with positive slope.

Two limits show the scale. Writing the difference of squares as a product gives

$$V_c^2=2L\,\bar T\,(T_2-T_1),\qquad \bar T=\tfrac12(T_1+T_2).$$

At fixed mean temperature the threshold grows as the square root of the temperature difference. For equal electrodes $V_c=0$, and any nonzero voltage produces an interior maximum. If instead the cold end is very cold, $T_1\ll T_2$, the threshold approaches $\sqrt L\,T_2$, which is $\pi/\sqrt3$ times $kT_2/e$.

### (d) Position and height of the maximum

*For $V^2>V_c^2$, find where on the voltage scale the maximum lies and how hot it is. Examine the onset and the limit of large voltage.*

**Solution.** Setting (6) to zero gives $V^2(2u-1)/L=T_2^2-T_1^2=V_c^2/L$, and hence

$$u_*=\frac12\left(1+\frac{V_c^2}{V^2}\right).\tag{8}$$

For the height it is convenient to measure from the hot end with $w=1-u$. Equation (5) becomes

$$T^2=T_1^2+(T_2^2-T_1^2)(1-w)+\frac{V^2}{L}\,w(1-w)=T_2^2+\frac{V^2-V_c^2}{L}\,w-\frac{V^2}{L}\,w^2.$$

A parabola $\alpha w-\beta w^2$ has its maximum $\alpha^2/(4\beta)$ at $w=\alpha/(2\beta)$. Here that is $w_*=(V^2-V_c^2)/(2V^2)=1-u_*$, in agreement with (8), and

$$T_{\max}^2=T_2^2+\frac{(V^2-V_c^2)^2}{4LV^2}.\tag{9}$$

Just above threshold, for unequal electrodes, let $V=V_c(1+\eta)$ with $0<\eta\ll1$. Then $V^2-V_c^2\approx2\eta V_c^2$. To leading order the peak leaves the hot end as $w_*\approx\eta$, and its excess is

$$T_{\max}-T_2\approx\frac{T_{\max}^2-T_2^2}{2T_2}\approx\eta^2\,\frac{T_2^2-T_1^2}{2T_2}.$$

The excess grows with the square of the distance from threshold, so a maximum that has just formed is barely hotter than the electrode.

For large voltage we expand the square in (9) and use $T_2^2-V_c^2/(2L)=\tfrac12(T_1^2+T_2^2)$:

$$T_{\max}^2=\frac{V^2}{4L}+\frac{T_1^2+T_2^2}{2}+\frac{V_c^4}{4LV^2}.$$

When the first term dominates, $T_{\max}\approx |V|/(2\sqrt L)$ and $u_*\to\tfrac12$. The peak then sits at the middle of the voltage drop. In a filament with a neck this need not be the middle of its length.

### (e) Where the heat goes

*Find the heat flowing into each electrode, and state the threshold in terms of these flows.*

**Solution.** The heat entering the hot electrode is the flow towards $+x$ at $x=l$. Equation (3), with $d/d\varphi=V^{-1}d/du$ and the slope (6) at $u=1$, gives

$$Q_2=-\kappa AT'\big|_{l}=-\frac{Li}{2V}\left(T_2^2-T_1^2-\frac{V^2}{L}\right)=\frac{i\,(V^2-V_c^2)}{2V}.\tag{10}$$

The heat entering the cold electrode is the flow towards $-x$ at $x=0$:

$$Q_1=+\kappa AT'\big|_{0}=\frac{Li}{2V}\left(T_2^2-T_1^2+\frac{V^2}{L}\right)=\frac{i\,(V^2+V_c^2)}{2V}.\tag{11}$$

Their sum is $iV$, the electrical power, which is positive because $i$ and $V$ have the same sign.

Below threshold $Q_2<0$: the hot electrode feeds heat into the filament, and the cold one receives this heat together with all the Joule heat. At threshold the hot electrode exchanges no heat, and the whole power $iV$ leaves at the cold end. Above threshold both electrodes are heated. An interior maximum therefore exists exactly when the filament heats its hot electrode.

As $V\to0$ the ratio $i/V$ tends to $1/R$, where $R$ is the resistance of the filament in the temperature profile set up by conduction between $T_1$ and $T_2$. Then $Q_1\to V_c^2/(2R)$ and $Q_2\to-V_c^2/(2R)$, which is ordinary heat conduction from the hot electrode to the cold one.

## Second half: a memory filament and the limits of the result

The symbols carried over are as follows. The filament runs from the cold end ($x=0$, $T_1$, $\varphi=0$) to the hot end ($x=l$, $T_2$, $\varphi=V$), and $i=\sigma A\varphi'$ has the sign of $V$. With $\kappa=L\sigma T$ and no side loss, an interior maximum exists if and only if $V^2>V_c^2=L(T_2^2-T_1^2)$. It lies at the fraction $u_*=\tfrac12(1+V_c^2/V^2)$ of the voltage, and $T_{\max}^2=T_2^2+(V^2-V_c^2)^2/(4LV^2)$. The hot and cold ends receive the heat flows $i(V^2\mp V_c^2)/(2V)$, with the upper sign for the hot end.

### (f) Numbers for a thick metallic filament

*An oxide memory cell of the unipolar kind is in its low-resistance state. As rough parameters for a thick filament we take a length of 30 nm, a diameter of 20 nm and a resistivity $\rho=1/\sigma$ of 50 µΩ cm, taken as constant. The ends are at 300 K and 400 K. Find the threshold, and describe the filament at 30, 60 and 100 mV.*

**Solution.** The threshold needs only the two temperatures:

$$V_c=\sqrt{2.443\times10^{-8}\,(400^2-300^2)}\ \mathrm{V}=0.04135\ \mathrm V=41.35\ \mathrm{mV}.$$

With radius $a=10$ nm the area is $A=\pi a^2$, and the resistance is

$$R=\frac{\rho l}{\pi a^2}=\frac{(5.0\times10^{-7})(3.0\times10^{-8})}{\pi(1.0\times10^{-8})^2}\ \Omega=47.75\ \Omega.$$

At 30 mV, below threshold, the current is 628 µA. The heat flow into the hot end is

$$628\ \mathrm{\mu A}\times\frac{30^2-41.35^2}{2\times30}\ \mathrm{mV}=-8.5\ \mathrm{\mu W}.$$

The hot electrode supplies 8.5 µW, the cold one receives 27.3 µW, and there is no interior peak.

At 60 mV the current is 1257 µA, and the hot end receives 19.8 µW. The peak temperature is

$$T_{\max}=\sqrt{400^2+\frac{(0.060^2-0.04135^2)^2}{4(2.443\times10^{-8})(0.060)^2}}\ \mathrm K=412.5\ \mathrm K.$$

Since $\rho$ is constant, $u=x/l$, and the peak lies 22.1 nm from the cold end.

At 100 mV the current is 2094 µA. The peak is at 479.9 K and has moved to 17.6 nm from the cold end, close to the middle. The hot and cold ends now receive 86.8 and 122.6 µW.

The claim that conductivity and shape do not matter was tested by solving the balances (1) and (2) numerically in position, without use of (5). Three filaments were taken: a uniform one, and two with a neck of half the area, whose conductivities varied as $1/T$ and as $T^2$. With zero slope imposed at the hot end, each gave the same threshold, 41.353 mV. At 30, 60, $-60$ and 100 mV, and at 2 % below and above threshold, their temperatures followed (5) to within $2.3\times10^{-6}$ K.

### (g) Heat carried by the lattice

*Let the lattice add a constant conductivity $\kappa_p$, so that $\kappa=LT/\rho+\kappa_p$. Find the new threshold for a uniform filament of constant $\rho$, and evaluate it for $\kappa_p=2$ W/(m K).*

**Solution.** With $s=x/l$ the potential is $\varphi=Vs$. We insert $\varphi'=V/l$ in (2) and multiply by $\rho l^2/A$:

$$\frac{d}{ds}\left[(LT+\rho\kappa_p)\frac{dT}{ds}\right]=-V^2.$$

The bracket is $d\Theta/ds$ with $\Theta=\tfrac12LT^2+\rho\kappa_pT$, so $\Theta$ is a parabola in $s$:

$$\Theta=\Theta_1+(\Theta_2-\Theta_1)s+\tfrac12V^2s(1-s).$$

Because $\Theta$ increases with $T$, the two have their maxima at the same place, and the argument of part (c) applies again. The slope at the hot end is $\Theta_2-\Theta_1-\tfrac12V^2$. It vanishes at

$$V^2=2(\Theta_2-\Theta_1)=L(T_2^2-T_1^2)+2\rho\kappa_p(T_2-T_1).\tag{12}$$

The added term is $2(5.0\times10^{-7})(2)(100)\ \mathrm{V^2}=200\ \mathrm{mV^2}$, beside $V_c^2=1710\ \mathrm{mV^2}$. The threshold rises to 43.7 mV, or by 5.7 % relative to $V_c$. Extra conduction without extra Joule heating makes an interior peak harder to form. Unlike $V_c$, the correction depends on the resistivity.

With heat carried only by the electrons and leaving only through the ends, the filament has an interior temperature maximum exactly when $|V|>V_c$, which is 41.35 mV for the example; lattice conduction raises this threshold to 43.7 mV. It remains to size side loss, warm electrodes and thermoelectricity, and to examine the assumptions of one shared temperature and diffusive motion and the comparison with a real cell.

Numerical values quoted here were computed with a short program.
